# Choosing the image–cosine crossover for electromigration stress in a finite line: a program that tests the result

```python
"""
Electromigration stress in a finite line with blocked ends.
Result under test: an image sum (early) and a cosine sum (late), joined where
their rigorous truncation bounds are equal, keep the truncation error within
that common bound at every time and position.
Symbols: xi = x/L (cathode at 0), tau = kappa*t/L^2, s = stress/(G*L),
G = e*Z*rho*j/Omega, kappa = D*B*Omega/(k*T); tension is positive.
K = number of image pairs, N = number of odd cosine terms.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erfcx

mp.mp.dps = 25
ROUNDING = 2e-15     # allowance for double-precision sums of order one


def ierfc(z):
    return np.exp(-z*z)*(1/np.sqrt(np.pi) - z*erfcx(z))


def image_sum(xi, tau, K):
    root = 2*np.sqrt(tau)
    return root*sum((-1)**k*(ierfc((k + xi)/root) - ierfc((k + 1 - xi)/root))
                    for k in range(K))


def cosine_sum(xi, tau, N):
    total = 0.5 - xi
    for n in range(1, 2*N, 2):
        total = total - 4/(np.pi*n)**2*np.cos(n*np.pi*xi)*np.exp(-(n*np.pi)**2*tau)
    return total


def log_image_bound(K, tau):
    root = 2*np.sqrt(tau)
    z = K/root
    return np.log(root) - z*z + np.log(1/np.sqrt(np.pi) - z*erfcx(z))


def log_cosine_bound(N, tau):
    m = 2*N + 1
    return (np.log(4/(np.pi*m)**2) - (m*np.pi)**2*tau
            - np.log(-np.expm1(-4*(m + 1)*np.pi**2*tau)))


def crossover(K, N):
    def gap(u):
        return log_image_bound(K, np.exp(u)) - log_cosine_bound(N, np.exp(u))
    tau = np.exp(brentq(gap, np.log(1e-3), np.log(2.0), xtol=1e-14))
    return tau, np.exp(log_image_bound(K, tau))


def select(tolerance):
    choices = []
    for K in range(1, 7):
        for N in range(1, 21):
            tau, error = crossover(K, N)
            if error <= tolerance:
                choices.append((max(2*K, N), 2*K + N, K, N, tau, error))
    return min(choices)[2:]


def hybrid(xi, tau, choice):
    K, N, tau_star, _ = choice
    return image_sum(xi, tau, K) if tau < tau_star else cosine_sum(xi, tau, N)


def reference(xi, tau):
    """Numerical inversion of the Laplace-transformed boundary-value problem."""
    x = mp.mpf(float(xi))

    def transform(p):
        q = mp.sqrt(p)
        return mp.sinh(q*(mp.mpf(1)/2 - x))/(q**3*mp.cosh(q/2))
    return float(mp.re(mp.invertlaplace(transform, mp.mpf(float(tau)), method='talbot')))


# ---- truncation bounds against the independent reference ----
print("Bounds at crossover: K, N, tau*, bound, actual image and cosine errors at xi=0")
for K, N in [(1, 1), (1, 2), (2, 2), (2, 3)]:
    tau_star, error_star = crossover(K, N)
    for factor in (0.5, 1.0, 2.0):
        tau = factor*tau_star
        for xi in (0.0, 0.2, 0.6, 1.0):
            exact = reference(xi, tau)
            image_error = abs(image_sum(xi, tau, K) - exact)
            cosine_error = abs(cosine_sum(xi, tau, N) - exact)
            assert image_error <= np.exp(log_image_bound(K, tau)) + ROUNDING
            assert cosine_error <= np.exp(log_cosine_bound(N, tau)) + ROUNDING
            if factor == 1.0 and xi == 0.0:
                assert min(image_error, cosine_error) > 0.99*error_star
                print(f"  {K} {N} {tau_star:.5f} {error_star:.3e} "
                      f"{image_error:.3e} {cosine_error:.3e}")

# ---- monotonic bounds and the asymptotic law for the common error ----
tau_grid = np.geomspace(2e-3, 2, 300)
for count in (1, 2, 4):
    assert np.all(np.diff(log_image_bound(count, tau_grid)) > 0)
    assert np.all(np.diff(log_cosine_bound(count, tau_grid)) < 0)
for K in (2, 3, 4):
    for N in (2, 4, 6):
        m = 2*N + 1
        z2 = np.pi*K*m/2
        estimate = np.exp(-z2)*np.sqrt(K/(2*np.sqrt(np.pi)*z2**1.5)*4/(np.pi*m)**2)
        assert abs(crossover(K, N)[1]/estimate - 1) < 1.5/z2
        if (K, N) == (2, 4):
            print(f"Asymptotic estimate for K=2, N=4: tau*={K/(2*np.pi*m):.5f}, "
                  f"error={estimate:.3e}")

# ---- selection for prescribed tolerances ----
print("Selection: tolerance, K, N, tau*, truncation bound, largest sampled error")
for tolerance in (1e-3, 1e-6, 1e-9, 1e-12):
    choice = select(tolerance)
    K, N, tau_star, error_star = choice
    samples = [1e-5] + [f*tau_star for f in (0.3, 0.999, 1.001, 3.0)]
    worst = max(abs(hybrid(xi, tau, choice) - reference(xi, tau))
                for tau in samples for xi in (0.0, 0.3, 1.0))
    assert worst <= error_star + ROUNDING and worst <= tolerance
    print(f"  {tolerance:.0e} {K} {N} {tau_star:.5f} {error_star:.3e} {worst:.3e}")

tolerance = 1e-12
tau_image = brentq(lambda t: log_image_bound(K, t) - np.log(tolerance), 1e-3, 2)
tau_cosine = brentq(lambda t: log_cosine_bound(N, t) - np.log(tolerance), 1e-3, 2)
assert tau_cosine <= tau_star <= tau_image
print(f"Admissible crossover window for 1e-12: tau = {tau_cosine:.5f} to {tau_image:.5f}")
print(f"Same K: image bound if used up to tau=0.1: {np.exp(log_image_bound(K, 0.1)):.3e}")
print(f"Same N: cosine bound if used from tau=0.01: {np.exp(log_cosine_bound(N, 0.01)):.3e}")
N_alone = next(n for n in range(1, 10000) if log_cosine_bound(n, 1e-6) <= np.log(tolerance))
K_alone = next(k for k in range(1, 10000) if log_image_bound(k, 10.0) <= np.log(tolerance))
print(f"Cosines alone at tau=1e-6 for bound 1e-12: {N_alone} terms")
print(f"Images alone at tau=10 for bound 1e-12: {K_alone} pairs")

# ---- physical example: illustrative values ----
length = 50e-6
current_density = 1e10
temperature = 573.0
diffusivity = 1e-16
modulus = 20e9
charge_number = 1.0
resistivity = 4e-8
atomic_volume = 1.18e-29
critical_stress = 100e6
thermal_energy = const.k*temperature
wind_force = const.e*charge_number*resistivity*current_density
gradient = wind_force/atomic_volume
kappa = diffusivity*modulus*atomic_volume/thermal_energy
stress_scale = gradient*length
time_scale = length**2/kappa
print(f"Inputs: L={length*1e6:.0f} um, j={current_density/1e10:.1f} MA/cm2, "
      f"T={temperature:.0f} K, D={diffusivity*1e4:.1e} cm2/s")
print(f"Inputs: B={modulus/1e9:.0f} GPa, Z*={charge_number:.1f}, "
      f"rho={resistivity*1e8:.1f} uOhm cm, Omega={atomic_volume*1e27:.4f} nm3")
print(f"Critical stress (input): {critical_stress/1e6:.0f} MPa")
print(f"kT = {thermal_energy/const.e:.5f} eV; wind force = {wind_force/const.e*1e-6:.3e} eV/um")
print(f"G = {gradient*1e-12:.4f} MPa/um; kappa = {kappa*1e4:.4e} cm2/s")
print(f"G*L = {stress_scale/1e6:.3f} MPa; final cathode stress = {stress_scale/2e6:.3f} MPa")
print(f"L^2/kappa = {time_scale/3600:.3f} h; crossover time = {tau_star*time_scale/3600:.4f} h")
print(f"Truncation bound on stress = {error_star*stress_scale:.3e} Pa")
threshold = 2*atomic_volume*critical_stress/(const.e*charge_number*resistivity)
print(f"j*L = {current_density*length/100:.0f} A/cm; "
      f"threshold for critical stress = {threshold/100:.1f} A/cm")

print("Time(h), tau, branch, stress at x=0 and x=10 um (MPa), log10(bound/GL)")
for hours in (0.1, 1.0, 5.0, 10.0, 30.0, 100.0, 1000.0):
    tau = hours*3600/time_scale
    early = tau < tau_star
    log_bound = log_image_bound(K, tau) if early else log_cosine_bound(N, tau)
    cathode, inside = (hybrid(xi, tau, choice)*stress_scale/1e6 for xi in (0.0, 0.2))
    print(f"  {hours:g} {tau:.6f} {'image' if early else 'cosine'} "
          f"{cathode:.4f} {inside:.4f} {log_bound/np.log(10):.1f}")


def critical_tau(stress):
    return brentq(lambda t: hybrid(0.0, t, choice) - stress/stress_scale,
                  1e-8, 5.0, xtol=1e-15)


tau_critical = critical_tau(critical_stress)
critical_hours = tau_critical*time_scale/3600
target = critical_stress/stress_scale
lower, upper = (brentq(lambda t: cosine_sum(0.0, t, 1)
                       + sign*np.exp(log_cosine_bound(1, t)) - target,
                       0.03, 5.0, xtol=1e-15) for sign in (1, -1))
assert lower - 1e-12 <= tau_critical <= upper + 1e-12   # root-finding rounding
print(f"Critical s = {target:.6f}; critical tau = {tau_critical:.8f}")
print(f"Time to critical stress = {critical_hours:.5f} h")
print(f"One-cosine bracket = {lower*time_scale/3600:.5f} to {upper*time_scale/3600:.5f} h; "
      f"width = {(upper - lower)*time_scale:.3f} s")


# ---- finite volumes built from the atomic flux ----
def finite_volume(activation_volume, cells=100):
    width = length/cells

    def rate(_, stress):
        face_stress = (stress[1:] + stress[:-1])/2
        mobility = (diffusivity*np.exp(activation_volume*face_stress/thermal_energy)
                    / (atomic_volume*thermal_energy))
        flux = np.zeros(cells + 1)
        flux[1:-1] = mobility*(atomic_volume*np.diff(stress)/width + wind_force)
        return modulus*atomic_volume*np.diff(flux)/width

    def reaches_critical(_, stress):
        return stress[0] + gradient*width/2 - critical_stress
    reaches_critical.terminal = True
    solution = solve_ivp(rate, (0, 2*time_scale), np.zeros(cells), method='LSODA',
                         events=reaches_critical, rtol=1e-8, atol=1.0, lband=1, uband=1)
    assert solution.success and len(solution.t_events[0]) == 1
    return solution.t_events[0][0]/3600, solution.y_events[0][0]


linear_hours, profile = finite_volume(0.0)
centres = (np.arange(len(profile)) + 0.5)/len(profile)
profile_error = np.max(np.abs(profile/stress_scale - hybrid(centres, tau_critical, choice)))
assert abs(linear_hours/critical_hours - 1) < 1e-3   # second-order grid error
assert profile_error < 1e-3
print(f"Finite-volume critical time = {linear_hours:.4f} h; "
      f"largest profile difference = {profile_error:.2e} GL")

# ---- sizes of neglected effects ----
nonlinear_hours, _ = finite_volume(atomic_volume)
print(f"Stress-dependent D: local factor at critical stress = "
      f"{np.exp(atomic_volume*critical_stress/thermal_energy):.4f}")
print(f"  critical time = {nonlinear_hours:.3f} h, "
      f"change = {100*(nonlinear_hours/linear_hours - 1):.2f} %")
initial_tension = 20e6
offset_hours = critical_tau(critical_stress - initial_tension)*time_scale/3600
print(f"Initial tension {initial_tension/1e6:.0f} MPa: critical time = {offset_hours:.3f} h, "
      f"change = {100*(offset_hours/critical_hours - 1):.2f} %")
activation_energy = 0.9*const.e
metal_thickness, insulator_thickness, conductivity = 100e-9, 500e-9, 0.3
heating = (current_density**2*resistivity*metal_thickness*insulator_thickness
           / conductivity)


def kappa_ratio(new_temperature):
    return (np.exp(-activation_energy/const.k*(1/new_temperature - 1/temperature))
            * temperature/new_temperature)


print(f"Heating inputs: metal {metal_thickness*1e9:.0f} nm, insulator "
      f"{insulator_thickness*1e9:.0f} nm, {conductivity:.1f} W/(m K), "
      f"Ea={activation_energy/const.e:.1f} eV")
print(f"Joule heating = {heating:.3f} K; kappa change = "
      f"{100*(kappa_ratio(temperature + heating) - 1):.2f} %")
use_temperature = 378.0
print(f"At {use_temperature:.0f} K (only D and T changed): L^2/kappa = "
      f"{time_scale/kappa_ratio(use_temperature)/const.Julian_year:.1f} years")
print(f"Elastic strain scale, critical stress/B = {100*critical_stress/modulus:.2f} %")

print("ALL CHECKS PASSED")
```

It prints:

```
Bounds at crossover: K, N, tau*, bound, actual image and cosine errors at xi=0
  1 1 0.05681 2.897e-04 2.897e-04 2.897e-04
  1 2 0.03258 5.238e-06 5.238e-06 5.236e-06
  2 2 0.06497 1.769e-09 1.769e-09 1.769e-09
  2 3 0.04595 1.846e-12 1.846e-12 1.846e-12
Asymptotic estimate for K=2, N=4: tau*=0.03537, error=2.277e-15
Selection: tolerance, K, N, tau*, truncation bound, largest sampled error
  1e-03 1 1 0.05681 2.897e-04 2.882e-04
  1e-06 1 3 0.02292 1.271e-07 1.257e-07
  1e-09 2 3 0.04595 1.846e-12 1.805e-12
  1e-12 2 4 0.03557 2.229e-15 2.137e-15
Admissible crossover window for 1e-12: tau = 0.02794 to 0.04477
Same K: image bound if used up to tau=0.1: 7.114e-07
Same N: cosine bound if used from tau=0.01: 1.721e-06
Cosines alone at tau=1e-6 for bound 1e-12: 626 terms
Images alone at tau=10 for bound 1e-12: 32 pairs
Inputs: L=50 um, j=1.0 MA/cm2, T=573 K, D=1.0e-12 cm2/s
Inputs: B=20 GPa, Z*=1.0, rho=4.0 uOhm cm, Omega=0.0118 nm3
Critical stress (input): 100 MPa
kT = 0.04938 eV; wind force = 4.000e-04 eV/um
G = 5.4311 MPa/um; kappa = 2.9831e-11 cm2/s
G*L = 271.555 MPa; final cathode stress = 135.778 MPa
L^2/kappa = 232.790 h; crossover time = 8.2813 h
Truncation bound on stress = 6.054e-07 Pa
j*L = 5000 A/cm; threshold for critical stress = 3682.5 A/cm
Time(h), tau, branch, stress at x=0 and x=10 um (MPa), log10(bound/GL)
  0.1 0.000430 image 6.3508 0.0000 -1016.3
  1 0.004296 image 20.0831 0.2772 -104.9
  5 0.021479 image 44.9072 10.0196 -23.0
  10 0.042957 cosine 63.4821 23.2795 -17.2
  30 0.128872 cosine 104.9291 56.5097 -47.0
  100 0.429573 cosine 134.1916 80.1834 -151.4
  1000 4.295726 cosine 135.7777 81.4666 -1493.7
Critical s = 0.368249; critical tau = 0.11385362
Time to critical stress = 26.50393 h
One-cosine bracket = 26.50328 to 26.50393 h; width = 2.353 s
Finite-volume critical time = 26.5022 h; largest profile difference = 1.63e-05 GL
Stress-dependent D: local factor at critical stress = 1.1609
  critical time = 25.937 h, change = -2.13 %
Initial tension 20 MPa: critical time = 16.041 h, change = -39.48 %
Heating inputs: metal 100 nm, insulator 500 nm, 0.3 W/(m K), Ea=0.9 eV
Joule heating = 0.667 K; kappa change = 2.02 %
At 378 K (only D and T changed): L^2/kappa = 212.4 years
Elastic strain scale, critical stress/B = 0.50 %
ALL CHECKS PASSED
```
